# Reflectionless Paired Impurities in a Random-Dimer Chain: test program

```python
# Result under test: in a chain with hopping -hop and host site energy host,
# a pair of adjacent impurities of energy pair is reflectionless at
# E = pair when |pair - host| < 2*hop, for any random sequence of pairs.
# offset = pair - host; T, R = transmission and reflection probabilities;
# p_pair = chance that the next unit of a random chain is a pair.
# The example takes its levels and hopping from a GaAs/AlGaAs superlattice
# (rough typical parameters). Transmission results not labelled continuum
# are those of the site model, with T = 0 outside its single band.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def green_scattering(sites, energy, host, hop):
    """T and site amplitudes from the Green function of the open chain."""
    k = np.arccos((host - energy) / (2 * hop))
    n = len(sites)
    a = np.diag(energy - np.asarray(sites, dtype=complex))
    a += hop * (np.eye(n, k=1) + np.eye(n, k=-1))
    a[0, 0] += hop * np.exp(1j * k)
    a[-1, -1] += hop * np.exp(1j * k)
    source = np.zeros(n, dtype=complex)
    source[0] = 1
    amplitude = 2 * hop * np.sin(k) * np.abs(np.linalg.solve(a, source))
    return amplitude[-1] ** 2, amplitude


def chain_transmission(chains, energies, host, hop):
    """T for many chains and energies, by recursion from the outgoing wave."""
    energies = np.asarray(energies, dtype=float)
    z = np.exp(1j * np.arccos((host - energies) / (2 * hop)))
    here = np.ones((len(chains), len(energies)), dtype=complex)
    right = here * z
    for n in range(chains.shape[1] - 1, -1, -1):
        u = (chains[:, n, None] - energies) / hop
        here, right = u * here - right, here
    incident = (right - np.conj(z) * here) / (z - np.conj(z))
    return 1 / np.abs(incident) ** 2


def random_chain(length, p_pair, host, pair):
    sites = []
    while len(sites) < length:
        if rng.random() < p_pair and len(sites) <= length - 2:
            sites += [pair, pair]
        else:
            sites.append(host)
    return sites


def pair_ratio(energy, host, pair, hop):
    """Derived R/T of one pair."""
    top = (energy - pair) ** 2 * (pair - host) ** 2
    return top / (hop**2 * (4 * hop**2 - (energy - host) ** 2))


# ---- One pair and one lone impurity, in units of the hopping ----
for v in (-1.9, -0.7, 0.4, 1.2, 1.95):
    T, _ = green_scattering([0, v, v, 0], v, 0, 1)
    assert abs(T - 1) < 1e-10
    for energy in (-1.6, -0.3, 0.9, 1.7):
        T, _ = green_scattering([0, v, v, 0], energy, 0, 1)
        assert abs(T - 1 / (1 + pair_ratio(energy, 0, v, 1))) < 1e-10
        T, _ = green_scattering([0, v, 0], energy, 0, 1)
        assert abs(T - 1 / (1 + v**2 / (4 - energy**2))) < 1e-10
    T, _ = green_scattering([0, v, 0], v, 0, 1)
    assert abs(1 - T - (v / 2) ** 2) < 1e-10

# Phase of the transmitted wave: the pair multiplies the wave by -1,
# checked by integrating the site equation from a pure incident wave.
v = 1.2
k = np.arccos(-v / 2)
c = [1, np.exp(1j * k)]
for site in (v, v, 0, 0):
    c.append((site - v) * c[-1] - c[-2])
tau = c[4] / np.exp(4j * k)
assert abs(tau + np.exp(-2j * k)) < 1e-12

# Offset above 2*hop: no perfect energy. Offset equal to 2*hop: a limit.
scan = np.linspace(-1.9999, 1.9999, 4001)
outside_max = max(green_scattering([2.3, 2.3], s, 0, 1)[0] for s in scan)
assert outside_max < 0.5
gap = 1e-4
T, _ = green_scattering([2.0, 2.0], 2 - gap, 0, 1)
assert abs((1 - T) / gap - 1) < 0.01

# ---- Superlattice: miniband parameters from the effective-mass equation ----
HB2 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # eV nm^2
MONOLAYER = 0.283                              # nm, rough
MASS_WELL, MASS_BARRIER, BARRIER = 0.067, 0.092, 0.25
N_HOST, N_PAIR, N_BARRIER = 11, 10, 14


def layer(energy, width, mass, potential):
    """Transfer matrix of (psi, psi'/mass) across a uniform layer."""
    q = np.sqrt(complex(mass * (energy - potential) / HB2))
    s, co = np.sin(q * width), np.cos(q * width)
    return np.array([[co, mass * s / q], [-q * s / mass, co]]).real


def cell(energy, n_well, alpha=0.0):
    half = layer(energy, N_BARRIER * MONOLAYER / 2, MASS_BARRIER, BARRIER)
    mass = MASS_WELL * (1 + alpha * energy)
    return half @ layer(energy, n_well * MONOLAYER, mass, 0.0) @ half


def half_trace(energy, n_well, alpha=0.0):
    return np.trace(cell(energy, n_well, alpha)) / 2


def miniband(n_well, alpha=0.0):
    """Centre and quarter width of the lowest miniband, in meV."""
    low = brentq(lambda s: half_trace(s, n_well, alpha) - 1, 0.01, 0.24)
    high = brentq(lambda s: half_trace(s, n_well, alpha) + 1, 0.01, 0.24)
    return 500 * (low + high), 250 * (high - low)


host, hop = miniband(N_HOST)
pair, hop_pair = miniband(N_PAIR)
offset = pair - host
assert abs(offset) < 2 * hop
ratio = offset / hop

# ---- Random chain at resonance ----
p_pair, length = 0.3, 200
chains = np.array([random_chain(length, p_pair, host, pair)
                   for _ in range(2000)])
T_res, amplitudes = green_scattering(chains[0], pair, host, hop)
assert abs(T_res - 1) < 1e-8
assert np.max(np.abs(amplitudes - 1)) < 1e-8
T_all = chain_transmission(chains, [pair], host, hop)
assert np.max(np.abs(T_all - 1)) < 1e-8
T_green, _ = green_scattering(chains[1], pair + 0.3 * hop, host, hop)
T_rec = chain_transmission(chains[1:2], [pair + 0.3 * hop], host, hop)[0, 0]
assert abs(T_green - T_rec) < 1e-8

# The same wells placed singly at random
shuffled = rng.permuted(chains, axis=1)
log_single = np.mean(np.log(chain_transmission(shuffled, [pair], host, hop)))
assert log_single < -5


# ---- Localization rate near resonance, from long random products ----
def growth_per_site(v, detuning, p, samples=2000, steps=20000):
    y, x = -(v + detuning), -detuning
    k = np.arccos(y / 2)
    theta = rng.uniform(0, 2 * np.pi, samples)
    left, right = np.cos(theta), np.cos(theta + k)
    count = 0
    for _ in range(steps):
        is_pair = rng.random(samples) < p
        left, right = right, np.where(is_pair, x, y) * right - left
        second = x * right - left
        left = np.where(is_pair, right, left)
        right = np.where(is_pair, second, right)
        count += samples + np.count_nonzero(is_pair)
    size = left**2 + right**2 - y * left * right
    return np.sum(np.log(size / np.sin(k) ** 2)) / count


detuning = 0.05
measured = np.mean([growth_per_site(ratio, s * detuning, p_pair)
                    for s in (-1, 1)])
R_pair = np.mean([1 - 1 / (1 + pair_ratio(ratio + s * detuning, 0, ratio, 1))
                  for s in (-1, 1)])
predicted = R_pair * p_pair / (1 - p_pair**2)
# tolerance: sampling error near 1 percent plus second order in detuning
assert abs(measured / predicted - 1) < 0.06

half_width = hop / abs(offset) * np.sqrt(
    (4 * hop**2 - offset**2) * (1 - p_pair**2) / (p_pair * length))
edges = [pair - half_width, pair + half_width]
log_edge = -np.mean(np.log(chain_transmission(chains, edges, host, hop)))
# tolerance: the half-width is a leading-order result at finite detuning;
# only the mean over both edges is tested, and -ln T is clearly smaller at
# the lower edge than at the upper one
assert abs(log_edge - 1) < 0.25


# ---- Neglected effects ----
def continuum_T(matrix, energy):
    """T between host Bloch waves for a continuum transfer matrix."""
    _, waves = np.linalg.eig(cell(energy, N_HOST))
    in_waves = np.linalg.solve(waves, matrix @ waves)
    return 1 / abs(in_waves[0, 0]) ** 2


true_res = brentq(lambda s: half_trace(s, N_PAIR), 0.01, 0.24, xtol=1e-15)
assert abs(half_trace(true_res, N_HOST)) < 1


def continuum_chain(energy):
    total = np.eye(2)
    for site in chains[0]:
        width = N_PAIR if site == pair else N_HOST
        total = cell(energy, width) @ total
    return continuum_T(total, energy)


T_continuum = continuum_chain(true_res)
assert abs(T_continuum - 1) < 1e-6
lone_continuum = 1 - continuum_T(cell(true_res, N_PAIR), true_res)
assert lone_continuum > 0.05
pair_cells = cell(pair / 1000, N_PAIR) @ cell(pair / 1000, N_PAIR)
R_at_model = 1 - continuum_T(pair_cells, pair / 1000)

ALPHA = 0.6                                    # 1/eV, rough nonparabolicity of the well mass only;
# a similar correction to the barrier mass can reverse the change in hopping
host_np, hop_np = miniband(N_HOST, ALPHA)
pair_np, _ = miniband(N_PAIR, ALPHA)

error_rate = 0.01
wrong = (chains == host) & (rng.random(chains.shape) < error_rate)
rough = np.where(wrong, pair, chains)
log_rough = np.mean(np.log(chain_transmission(rough, [pair], host, hop)))
assert log_rough < -0.05

grid = host + 2 * hop * np.linspace(-0.9999, 0.9999, 1601)
mean_T = chain_transmission(chains[:60], grid, host, hop).mean(axis=0)
thermal = {}
for kelvin in (4.2, 77, 300):
    kt = sc.k * kelvin / sc.e * 1000
    weight = 1 / (4 * kt * np.cosh((grid - pair) / (2 * kt)) ** 2)
    thermal[kelvin] = (kt, np.sum(weight * mean_T) * (grid[1] - grid[0]))
assert thermal[4.2][1] > thermal[77][1] > thermal[300][1]

tau_ps = 1.0                                   # rough scattering time
hbar_mev_ps = sc.hbar / sc.e * 1e15
speed = np.sqrt(4 * hop**2 - offset**2) / hbar_mev_ps   # periods per ps
period = (N_HOST + N_BARRIER) * MONOLAYER
field = half_width / (length * period) * 1e4   # V/cm

# ---- Numbers for the text ----
show("Monolayer thickness (rough input)", MONOLAYER, "nm")
show("Host well width", N_HOST * MONOLAYER, "nm")
show("Paired well width", N_PAIR * MONOLAYER, "nm")
show("Barrier width", N_BARRIER * MONOLAYER, "nm")
show("Well mass (rough input)", MASS_WELL, "electron masses")
show("Barrier mass (rough input)", MASS_BARRIER, "electron masses")
show("Barrier height (rough input)", BARRIER * 1000, "meV")
show("Host level h", host, "meV", 5)
show("Pair level e", pair, "meV", 5)
show("Host hopping t", hop, "meV")
show("Offset V = e - h", offset, "meV")
show("Band limit 2t", 2 * hop, "meV")
show("V/t", ratio)
show("Wave number k at E = e", np.degrees(np.arccos(-ratio / 2)), "degrees")
show("Lone thin well, R at E = e", (ratio / 2) ** 2)
show("One pair, R at E = e + t/2",
     1 - 1 / (1 + pair_ratio(pair + hop / 2, host, pair, hop)))
show("Largest T of a pair with V = 2.3 t", outside_max)
show("Wells in chain", length)
show("Pair probability p", p_pair)
show("Mean fraction of thin wells", np.mean(chains == pair))
show("Random pairs, largest |T - 1| at E = e",
     np.max(np.abs(T_all - 1)), "", 1)
show("Same wells unpaired, mean ln T at E = e", log_single)
show("Detuning in rate test", detuning, "t")
show("Rate -<ln T> per site, measured", measured, "", 3)
show("Rate -<ln T> per site, formula", predicted, "", 3)
show("Half-width of window, 200 wells", half_width, "meV", 3)
show("Mean -ln T at the half-width, both edges averaged", log_edge, "", 3)
show("Continuum resonance energy", true_res * 1000, "meV", 5)
show("Continuum resonance minus e", true_res * 1000 - pair, "meV", 3)
show("Continuum random chain, |T - 1| at its resonance",
     abs(T_continuum - 1), "", 1)
show("Continuum lone well, R at that resonance", lone_continuum, "", 3)
show("Continuum single pair, R at model e", R_at_model, "", 3)
show("Hopping in a lattice of thin wells", hop_pair, "meV")
show("Nonparabolicity (rough input)", ALPHA, "1/eV")
show("Hopping with nonparabolicity in the wells only", hop_np, "meV")
show("Offset with nonparabolicity in the wells only", pair_np - host_np, "meV")
show("Growth error rate per host well (input)", error_rate)
show("Mean ln T at E = e with growth errors", log_rough, "", 3)
for kelvin, (kt, average) in thermal.items():
    show(f"Thermal energy at {kelvin} K", kt, "meV", 3)
    show(f"Thermally averaged T at {kelvin} K", average, "", 3)
show("Scattering time (rough input)", tau_ps, "ps")
show("Level broadening hbar/tau", hbar_mev_ps / tau_ps, "meV", 3)
show("Coherent path", speed * tau_ps, "periods", 3)
show("Host period", period, "nm")
show("Chain length, counted in host periods", length * period, "nm")
show("Field that drops one half-width over chain", field, "V/cm", 3)
print("no test failed")
```

Printed output:

```
Monolayer thickness (rough input): 0.283 nm
Host well width: 3.113 nm
Paired well width: 2.83 nm
Barrier width: 3.962 nm
Well mass (rough input): 0.067 electron masses
Barrier mass (rough input): 0.092 electron masses
Barrier height (rough input): 250 meV
Host level h: 124.27 meV
Pair level e: 135.11 meV
Host hopping t: 8.228 meV
Offset V = e - h: 10.84 meV
Band limit 2t: 16.46 meV
V/t: 1.318
Wave number k at E = e: 131.2 degrees
Lone thin well, R at E = e: 0.4341
One pair, R at E = e + t/2: 0.3842
Largest T of a pair with V = 2.3 t: 0.3695
Wells in chain: 200
Pair probability p: 0.3
Mean fraction of thin wells: 0.4614
Random pairs, largest |T - 1| at E = e: 9e-16
Same wells unpaired, mean ln T at E = e: -25.56
Detuning in rate test: 0.05 t
Rate -<ln T> per site, measured: 0.000636
Rate -<ln T> per site, formula: 0.000634
Half-width of window, 200 wells: 1.16 meV
Mean -ln T at the half-width, both edges averaged: 1.03
Continuum resonance energy: 132.02 meV
Continuum resonance minus e: -3.09 meV
Continuum random chain, |T - 1| at its resonance: 1e-13
Continuum lone well, R at that resonance: 0.329
Continuum single pair, R at model e: 0.0698
Hopping in a lattice of thin wells: 9.565 meV
Nonparabolicity (rough input): 0.6 1/eV
Hopping with nonparabolicity in the wells only: 7.912 meV
Offset with nonparabolicity in the wells only: 10.81 meV
Growth error rate per host well (input): 0.01
Mean ln T at E = e with growth errors: -0.609
Thermal energy at 4.2 K: 0.362 meV
Thermally averaged T at 4.2 K: 0.815
Thermal energy at 77 K: 6.64 meV
Thermally averaged T at 77 K: 0.0992
Thermal energy at 300 K: 25.9 meV
Thermally averaged T at 300 K: 0.0258
Scattering time (rough input): 1 ps
Level broadening hbar/tau: 0.658 meV
Coherent path: 18.8 periods
Host period: 7.075 nm
Chain length, counted in host periods: 1415 nm
Field that drops one half-width over chain: 8.18 V/cm
no test failed
```
